# Exact range-separated density functional theory, with Hooke's atom as example: verification in Python

```python
# Savin's range-separated scheme, Hartree atomic units, N = 2.
# F^mu[n] = min_{Psi->n} <T + erf(mu r12)/r12>,  Esr = F^inf - F^mu,
# E0 = min_Psi { <T+V+Wlr> + Esr[n_Psi] },  dF^mu/dmu = <(2/sqrt(pi)) exp(-mu^2 r12^2)>.
# Small mu: F^mu = Ts + 2mu/sqrt(pi) - 2 mu^3 <r12^2>_KS/(3 sqrt(pi)), Ec_lr ~ mu^6.
# Large mu: Esr = I [pi/(2 mu^2) + 2 sqrt(2 pi)/(3 mu^3)], I = integrated on-top pair density.
# Model: Hooke's atom, v = omega^2 r^2/2, omega = 1/2. Lam = F^mu + int v n is found by Lieb
# maximisation max_c {E(c) - c.b}; basis U_nl(R) u_ml(r12) P_l(cos), R = centre of mass.
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy.linalg import eigh
from scipy.special import erf, erfc, eval_genlaguerre, eval_legendre
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants

EV = physical_constants['Hartree energy in eV'][0]
pi = np.pi; sp = np.sqrt(pi); om = 0.5; inf = np.inf

# radial Galerkin solver on a mapped Legendre grid
NB, NQ, L = 100, 180, 20.0
x, wx = leggauss(NQ); t = (x + 1) / 2
r = L * (t + 3 * t**2) / 4; J = L * (1 + 6 * t) / 8; wr = wx * J
P = legvander(x, NB + 1).T; k = np.arange(NB); nk = np.sqrt(4 * k + 6.0)
bas = (P[2:] - P[:-2]) / nk[:, None]
dbas = ((2 * k + 3) / nk)[:, None] * P[1:-1]
dbas0 = (2 * k + 3) / nk * (-1.0)**(k + 1) / (L / 8)
Smat = (bas * wr) @ bas.T; Kmat = (dbas * (wx / J)) @ dbas.T
def radial(kin, l, pot, ns):
    H = kin * Kmat + (bas * (wr * (kin * l * (l + 1) / r**2 + pot))) @ bas.T
    lam, v = eigh(Smat, H, subset_by_index=[NB - ns, NB - 1])
    lam = lam[::-1]; v = v[:, ::-1] / np.sqrt(lam)
    return 1 / lam, v.T @ bas, v.T @ dbas0
def wlr(mu): return 1 / r if mu == inf else erf(mu * r) / r
def wsr(mu): return 0 * r if mu == inf else erfc(mu * r) / r

# closed-form density and the Kohn-Sham potential (minus orbital energy) derived from it
def closed(q):
    s = np.sqrt(pi / 2); sE = s * erf(q / np.sqrt(2)); g = np.exp(-q**2 / 2)
    B = s * (7 / 4 + q**2 / 4) + (q + 1 / q) * sE + g
    B1 = s * q / 2 + (1 - 1 / q**2) * sE + g / q
    B2 = s / 2 + 2 * sE / q**3 - 2 * g / q**2
    L1 = -q / 2 + B1 / (2 * B); L2 = -0.5 + B2 / (2 * B) - B1**2 / (2 * B**2)
    return 2 / (pi**1.5 * (8 + 5 * sp)) * g * B, L1, (L2 + L1**2 + 2 * L1 / q) / 2
dens, L1, vs = closed(r); wn = 4 * pi * r**2 * dens * wr
assert abs(wn.sum() - 2) < 1e-10
Ts = (wn * L1**2).sum() / 2; r2mom = (wn * r**2).sum(); Vext = om**2 * r2mom / 2
Iex = 1 / (2 * pi * (8 + 5 * sp))
es, us, _ = radial(0.5, 0, vs + 1, 1); ep, up, _ = radial(0.5, 1, vs + 1, 15)
assert abs(es[0] - 1) < 1e-7
z2 = ((up * wr * r) @ us[0])**2 / 3; De = ep - es[0]; DD = De[:, None] + De[None, :]
c6E = -3 * (4 / (3 * sp))**2 * (np.outer(z2, z2) / DD).sum()
c6O = 3 * (4 / (3 * sp))**2 * (np.outer(z2, z2) / DD**2).sum()
kx, kw = leggauss(120); kk = 6 * (kx + 1); kw = 6 * kw
nt = np.sinc(np.outer(kk, r) / pi) @ wn
def EHx_lr(mu):
    if mu == 0: return 0.0
    return (kw * nt**2 * np.exp(-kk**2 / (4 * mu**2))).sum() / (2 * pi)

# potential basis, orthonormal and of zero mean in the density weight
expo = 0.05 * 1.6**np.arange(7); NP = 8
def raw(q2): return np.array([q2] + [np.exp(-a * q2) for a in expo])
mean = raw(r**2) @ wn / 2
Cm = np.linalg.inv(np.linalg.qr(((raw(r**2) - mean[:, None]) * np.sqrt(wn)).T)[1])
def gfun(q2): return Cm.T @ (raw(q2) - mean[:, None])

ls = [0, 2, 4, 6, 8, 10]; cnt = {l: 11 - l for l in ls}
idx = {l: np.array([(n, m) for n in range(cnt[l]) for m in range(cnt[l] - n)]) for l in ls}
off = {}; dim = 0
for l in ls: off[l] = slice(dim, dim + len(idx[l])); dim += len(idx[l])
Rx, Rw = leggauss(70); R = 5.5 * (Rx + 1); Rw = 5.5 * Rw; cx, cw = leggauss(32)
UR = {}
for l in ls:
    u = np.array([R**(l + 1) * np.exp(-om * R**2) * eval_genlaguerre(n, l + .5, 2 * om * R**2) for n in range(cnt[l])])
    UR[l] = u / np.sqrt(u**2 @ Rw)[:, None]
q2 = (R[:, None, None]**2 + r[None, :, None]**2 / 4 + R[:, None, None] * r[None, :, None] * cx).ravel()
Gx = 2 * np.vstack([gfun(q2), np.exp(-2 * q2)[None]]).reshape(-1, 32)   # last row: probe
pairs = [(a, b) for a in ls for b in ls if a <= b]
Pn = {l: np.sqrt(l + .5) * eval_legendre(l, cx) for l in ls}
Ga = (Gx @ np.array([Pn[a] * Pn[b] * cw for a, b in pairs]).T).reshape(NP + 1, 70, NQ, -1)
A = {}
for i, (a, b) in enumerate(pairs):
    A[a, b] = (UR[a][:, None] * UR[b][None] * Rw).reshape(-1, 70) @ np.ascontiguousarray(Ga[..., i])
del Gx, Ga, q2
def build(mu):
    U = {}; E = np.zeros(dim); G = np.zeros((NP + 1, dim, dim))
    for l in ls:
        e, U[l], d0 = radial(1.0, l, om**2 * r**2 / 4 + wlr(mu), cnt[l])
        E[off[l]] = e[idx[l][:, 1]] + om * (2 * idx[l][:, 0] + l + 1.5)
        if l == 0: slope0 = d0
    for a, b in pairs:
        T = A[a, b].reshape(-1, NQ) @ (U[a][:, None] * U[b][None] * wr).reshape(-1, NQ).T
        T = T.reshape(NP + 1, cnt[a], cnt[b], cnt[a], cnt[b])
        blk = T[:, idx[a][:, 0][:, None], idx[b][:, 0][None], idx[a][:, 1][:, None], idx[b][:, 1][None]]
        G[:, off[a], off[b]] = blk; G[:, off[b], off[a]] = blk.transpose(0, 2, 1)
    return dict(U=U, H=np.diag(E), G=G[:NP], probe=G[NP], d0=slope0)
def relop(ma, mb, f):
    M = np.zeros((dim, dim))
    for l in ls:
        O = (ma['U'][l] * (wr * f)) @ mb['U'][l].T; n, m = idx[l].T
        M[off[l], off[l]] = O[m[:, None], m[None]] * (n[:, None] == n[None])
    return M
def lieb(H, G, b, c):
    e, v = eigh(H + np.tensordot(c, G, 1))
    for _ in range(60):
        B = (G @ v[:, 0]) @ v; grad = B[:, 0] - b
        if abs(grad).max() < 1e-10: return e[0] - c @ b, c, v[:, 0], v
        step = np.linalg.solve(2 * (B[:, 1:] / (e[1:] - e[0])) @ B[:, 1:].T, grad); s = 1.0
        while True:
            e2, v2 = eigh(H + np.tensordot(c + s * step, G, 1))
            if e2[0] - (c + s * step) @ b > e[0] - c @ b - 1e-12 or s < 1e-8: break
            s /= 2
        c = c + s * step; e, v = e2, v2
    raise RuntimeError('no convergence')
def ev(m, f): return m['psi'] @ relop(m, m, f) @ m['psi']
def ontop(m):
    amp = np.zeros(cnt[0]); np.add.at(amp, idx[0][:, 0], m['psi'][off[0]] * m['d0'][idx[0][:, 1]])
    return 2 * (amp**2).sum() / (4 * pi)

gx, gw = leggauss(12); tt = (gx + 1) * 4 / 9; nodes = tt / (1 - tt); wts = gw * 4 / 9 / (1 - tt)**2
table = [0.0, 0.25, 0.5, 1.0, 2.0, 4.0, 8.0, inf]; big = [6.0, 8.0, 11.0, 15.0, 20.0, 26.0]
m0 = 0.5; h = 2e-3
mus = sorted(set(table + big + list(nodes) + [m0 - h, m0 + h]), reverse=True)
M = {}; c = np.zeros(NP); zero = np.zeros(NP)
for mu in mus:
    m = build(mu); m['Lam'], c, m['psi'], m['vec'] = lieb(m['H'], m['G'], zero, c); m['c'] = c; M[mu] = m
ex, ks = M[inf], M[0.0]
Esr = {mu: ex['Lam'] - M[mu]['Lam'] for mu in mus}
E0 = ex['Lam']; F = E0 - Vext; Wex = ev(ex, 1 / r)
assert abs(E0 - 2) < 1e-9 and abs(ex['G'][:, 0, 0]).max() < 1e-7 and abs(ex['c']).max() < 1e-6
assert abs(2 * Vext + Wex / 2 - 2) < 1e-8 and abs(ontop(ex) / Iex - 1) < 1e-7
print(f"omega = {om} Ha, basis size = {dim}, potential functions = {NP}; energies in Ha, mu in 1/bohr")
print(f"E0 = {E0:.8f}  V = {Vext:.6f}  F = {F:.6f}  W = {Wex:.6f}  T = {F - Wex:.6f}")
print(f"int n r^2 = {r2mom:.6f} bohr^2   I = {Iex:.7f} bohr^-3")

# mu = 0 is Kohn-Sham
F0 = ks['Lam'] - Vext
assert abs(F0 - Ts) < 1e-5
vex = vs - om**2 * r**2 / 2; vex -= vex @ wn / 2
rms = np.sqrt(((ks['c'] @ gfun(r**2) - vex)**2 @ wn) / 2); assert rms < 2e-3
for mu in (0.5, 1.0, inf): assert abs(ev(ks, wlr(mu)) - EHx_lr(mu)) < 1e-5
EHx = EHx_lr(inf); pts = np.array([1.0, 3.0]); va = closed(pts)[2] - om**2 * pts**2 / 2
print(f"Ts (von Weizsaecker) = {Ts:.7f}   F^0 (Lieb) = {F0:.7f}")
print(f"EHxc = {F - Ts:.6f}  EHx = {EHx:.6f}  Ec = {F - Ts - EHx:.6f}  rms error of v at mu=0 = {rms:.1e}")
dv = lambda m: (m['c'] @ gfun(pts**2)) @ np.array([1, -1])
print(f"v(1 bohr)-v(3 bohr): analytic vHxc {va[0] - va[1]:.5f}, Lieb mu=0 {dv(ks):.5f}, mu=0.5 {dv(M[m0]):.5f}")

# bounds, monotonicity, table
Cmax = -minimize_scalar(lambda y: -y * erfc(y), bounds=(0, 2), method='bounded').fun
assert all(Esr[a] < Esr[b] for a, b in zip(mus[:-1], mus[1:]))
print(f"C = max y erfc(y) = {Cmax:.5f}")
print("mu     F^mu      T^mu      Wlr       Esr_Hxc   Esr_Hx    Esr_c      1-|<KS|Psi>|^2")
for mu in table:
    m = M[mu]; Fm = m['Lam'] - Vext; W = ev(m, wlr(mu)); hx = EHx - EHx_lr(mu)
    ov = (ks['psi'] @ relop(ks, m, 1 + 0 * r) @ m['psi'])**2
    if mu < inf: assert ev(ex, wsr(mu)) < Esr[mu] < ev(m, wsr(mu))
    if 0 < mu < inf:
        assert 0 < Fm - Ts < 2 * mu / sp and Esr[mu] < 4 * Cmax * F / mu
        assert Ts + EHx_lr(mu) - Fm > 0 and ov < 1 - 1e-6
    print(f"{mu:<5} {Fm:.6f}  {Fm - W:.6f}  {W:.6f}  {Esr[mu]:.6f}  {hx:.6f}  {Esr[mu] - hx:.6f}  {max(1 - ov, 0):.6f}")

# adiabatic connection
dW = lambda mu: ev(M[mu], 2 / sp * np.exp(-mu**2 * r**2))
fd = (M[m0 + h]['Lam'] - M[m0 - h]['Lam']) / (2 * h); assert abs(fd - dW(m0)) < 2e-5
ac = sum(w * dW(mu) for mu, w in zip(nodes, wts)); tgt = M[8.0]['Lam'] - Vext - Ts
assert abs(ac - tgt) < 1e-5
print(f"mu=0.5: dF/dmu finite difference = {fd:.6f}, expectation = {dW(m0):.6f} Ha bohr")
print(f"integral 0..8 of <dW/dmu> = {ac:.7f}   F^8 - Ts = {tgt:.7f}")

# variational principle with Esr recomputed for trial densities
m = M[m0]; psi = m['psi']; chi = np.tensordot(m['c'], m['G'], 1) @ psi
chi -= psi * (psi @ chi); chi = chi / np.linalg.norm(chi) + 0.5 * m['vec'][:, 2]; chi /= np.linalg.norm(chi)
def total(eps):
    p = (psi + eps * chi) / np.sqrt(1 + eps**2); b = (m['G'] @ p) @ p; bare = p @ m['H'] @ p
    return bare, bare + lieb(ex['H'], ex['G'], b, zero)[0] - lieb(m['H'], m['G'], b, m['c'])[0]
e1 = 2e-3; (bp, jp), (bm, jm), (_, j2) = total(e1), total(-e1), total(2 * e1)
sb, sj = (bp - bm) / (2 * e1), (jp - jm) / (2 * e1)
assert abs(sj) < 1e-2 * abs(sb) and jp > E0 and jm > E0 and abs((j2 - E0) / (jp - E0) - 4) < 0.1
print(f"mu=0.5 trial eps={e1}: slope without Esr = {sb:.5f}, with Esr = {sj:.1e}")
print(f"  E(eps)-E0 = {jp - E0:.3e}, E(2eps)-E0 = {j2 - E0:.3e}")
pr = np.exp(-2 * r**2) @ wn; pm = psi @ m['probe'] @ psi; pb = m['probe'][0, 0]
assert abs(pm / pr - 1) < 1e-3 and abs(pb / pr - 1) > 1e-2
print(f"int n exp(-2r^2): exact {pr:.6f}, Psi^0.5 {pm:.6f}, without vsr {pb:.6f} electrons")
lo, hi = ev(ex, wsr(m0)), ev(m, wsr(m0)); gap = Ts + EHx_lr(m0) - (m['Lam'] - Vext)
print(f"mu=0.5: <T+V+Wlr> = {psi @ m['H'] @ psi:.6f}, bounds {lo:.6f} < Esr = {Esr[m0]:.6f} < {hi:.6f}")
print(f"mu=0.5: EHx_lr = {EHx_lr(m0):.6f}, KS determinant above E0 by {gap:.6f} Ha = {gap * EV:.4f} eV")
print(f"mu=0.5: Esr = {Esr[m0] * EV:.4f} eV, Hardy bound = {4 * Cmax * F / m0:.4f} Ha, 2mu/sqrt(pi) = {2 * m0 / sp:.4f} Ha")

# small mu, all in the mu = 0 basis
def small(mu):
    Wm = relop(ks, ks, wlr(mu)); lam, _, p, _ = lieb(ks['H'] + Wm, ks['G'], zero, ks['c'])
    d = p - ks['psi'] * (ks['psi'] @ p); dF = lam - ks['Lam']
    return np.array([(dF - 2 * mu / sp) / mu**3, (dF - ks['psi'] @ Wm @ ks['psi']) / mu**6, d @ d / mu**6])
c3n = ((4 * small(0.02) - small(0.04)) / 3)[0]; rich = (4 * small(0.04) - small(0.08)) / 3
c3 = -2 * r2mom / (3 * sp)
assert abs(c3n / c3 - 1) < 1e-4 and abs(rich[1] / c6E - 1) < 1e-2 and abs(rich[2] / c6O - 1) < 1e-2
print(f"mu^3 coefficient of F^mu: Lieb {c3n:.5f}, formula {c3:.5f} Ha bohr^3")
print(f"lowest KS s->p gap = {De[0]:.6f} Ha, z^2 = {z2[0]:.6f} bohr^2")
print(f"mu^6 coefficient of Ec_lr: Lieb {rich[1]:.4f}, p-state sum {c6E:.4f} Ha bohr^6")
print(f"mu^6 coefficient of 1-overlap^2: Lieb {rich[2]:.4f}, p-state sum {c6O:.4f} bohr^6")

# large mu: inner solution by quadrature, then fits to the Lieb data
vol = quad(lambda q: 4 * pi * q * erfc(3 * q), 0, 4)[0]; assert abs(vol - pi / 9) < 1e-9
p0 = quad(erfc, 0, 10)[0]
yp = lambda y: quad(lambda s: (y - s) * erf(s), 0, y)[0] + p0 * y
assert abs(yp(1.3) - ((1.3**2 / 2 + .25) * erf(1.3) + 1.3 * np.exp(-1.69) / (2 * sp))) < 1e-9
Jp = quad(lambda y: y * yp(y) * np.exp(-y * y), 0, 8)[0]
a0, a1 = pi / 2, 2 * np.sqrt(2 * pi) / 3
assert abs(p0 - 1 / sp) < 1e-9 and abs(Jp - 1 / (2 * np.sqrt(2))) < 1e-8 and abs(8 * sp * Jp / 3 - a1) < 1e-7
xb = 1 / np.array(big); X = np.array([xb**0, xb, xb**2 * np.log(xb), xb**2, xb**3]).T
fe = np.linalg.lstsq(X, np.array([mu**2 * Esr[mu] / Iex for mu in big]), rcond=None)[0]
fo = np.linalg.lstsq(X[:, 1:], np.array([ontop(M[mu]) / Iex - 1 for mu in big]), rcond=None)[0]
assert abs(fe[0] / a0 - 1) < 1e-3 and abs(fe[1] / a1 - 1) < 2e-2 and abs(fo[0] * sp / 2 - 1) < 2e-2
print(f"int erfc(3r)/r d3r = {vol:.6f} bohr^2, p(0) = {p0:.6f}, int y^2 p exp(-y^2) = {Jp:.6f}")
print(f"mu^2 Esr/I fit: a0 = {fe[0]:.5f} (formula {a0:.5f}), a1 = {fe[1]:.4f} (formula {a1:.4f})")
print(f"on-top I^mu/I - 1, 1/mu coefficient: fit {fo[0]:.4f}, formula {2 / sp:.4f} 1/bohr")
for mu in (8.0, 26.0):
    print(f"mu={mu}: Esr = {Esr[mu]:.4e}, one term {Iex * a0 / mu**2:.4e}, two terms {Iex * (a0 / mu**2 + a1 / mu**3):.4e}, I^mu/I = {ontop(M[mu]) / Iex:.5f}")
print("verified")
```

Running it gives:

```
omega = 0.5 Ha, basis size = 161, potential functions = 8; energies in Ha, mu in 1/bohr
E0 = 2.00000000  V = 0.888139  F = 1.111861  W = 0.447443  T = 0.664418
int n r^2 = 7.105114 bohr^2   I = 0.0094385 bohr^-3
Ts (von Weizsaecker) = 0.6352457   F^0 (Lieb) = 0.6352457
EHxc = 0.476615  EHx = 0.515125  Ec = -0.038510  rms error of v at mu=0 = 2.1e-04
v(1 bohr)-v(3 bohr): analytic vHxc 0.29787, Lieb mu=0 0.29740, mu=0.5 0.16714
C = max y erfc(y) = 0.24038
mu     F^mu      T^mu      Wlr       Esr_Hxc   Esr_Hx    Esr_c      1-|<KS|Psi>|^2
0.0   0.635246  0.635246  0.000000  0.476615  0.515125  -0.038510  0.000000
0.25  0.882634  0.635571  0.247062  0.229227  0.267410  -0.038182  0.000384
0.5   1.011583  0.639738  0.371845  0.100278  0.134055  -0.033777  0.005060
1.0   1.085500  0.651527  0.433973  0.026361  0.046039  -0.019678  0.016478
2.0   1.106364  0.660281  0.446083  0.005497  0.012744  -0.007247  0.023250
4.0   1.110699  0.663330  0.447368  0.001162  0.003275  -0.002113  0.025160
8.0   1.111599  0.664145  0.447454  0.000262  0.000824  -0.000563  0.025599
inf   1.111861  0.664418  0.447443  0.000000  0.000000  0.000000  0.025730
mu=0.5: dF/dmu finite difference = 0.318875, expectation = 0.318872 Ha bohr
integral 0..8 of <dW/dmu> = 0.4763535   F^8 - Ts = 0.4763536
mu=0.5 trial eps=0.002: slope without Esr = -0.16446, with Esr = 3.7e-07
  E(eps)-E0 = 6.366e-06, E(2eps)-E0 = 2.547e-05
int n exp(-2r^2): exact 0.137192, Psi^0.5 0.137192, without vsr 0.162471 electrons
mu=0.5: <T+V+Wlr> = 1.899722, bounds 0.086708 < Esr = 0.100278 < 0.117571
mu=0.5: EHx_lr = 0.381070, KS determinant above E0 by 0.004733 Ha = 0.1288 eV
mu=0.5: Esr = 2.7287 eV, Hardy bound = 2.1381 Ha, 2mu/sqrt(pi) = 0.5642 Ha
mu^3 coefficient of F^mu: Lieb -2.67237, formula -2.67242 Ha bohr^3
lowest KS s->p gap = 0.421703 Ha, z^2 = 1.183547 bohr^2
mu^6 coefficient of Ec_lr: Lieb -2.8175, p-state sum -2.8210 Ha bohr^6
mu^6 coefficient of 1-overlap^2: Lieb 3.3398, p-state sum 3.3439 bohr^6
int erfc(3r)/r d3r = 0.349066 bohr^2, p(0) = 0.564190, int y^2 p exp(-y^2) = 0.353553
mu^2 Esr/I fit: a0 = 1.57083 (formula 1.57080), a1 = 1.6673 (formula 1.6711)
on-top I^mu/I - 1, 1/mu coefficient: fit 1.1263, formula 1.1284 1/bohr
mu=8.0: Esr = 2.6155e-04, one term 2.3166e-04, two terms 2.6246e-04, I^mu/I = 1.13568
mu=26.0: Esr = 2.2815e-05, one term 2.1932e-05, two terms 2.2829e-05, I^mu/I = 1.04225
verified
```
